\section*{Is a donor's ionisation energy lowered once or twice by screening?}

\textbf{Question.} I am working out the ionisation energy of antimony donors in partly compensated germanium at 20 K. My exercise gives a donor density $N_D$ of 10¹⁴ cm$^{-3}$, an acceptor density $N_A$ of 4 × 10¹³ cm$^{-3}$ and a free-electron density $n$ of 3 × 10¹³ cm$^{-3}$.

I find two arguments for a shift. In the first, the donor ion and the free electron each gain an energy $e^2\kappa/(8\pi\varepsilon)$ from the screening cloud around them. In the second, the bound electron sees a Yukawa potential instead of a Coulomb potential, and its level rises by $e^2\kappa/(4\pi\varepsilon)$ towards the continuum. Do I add the two results? Does the donor level move, or the band edge? And which density belongs in $\kappa$, when many of the charges sit on donors and cannot drift? I would like to see the result derived in two separate ways, with the assumptions of each.

\bigskip
\textbf{Answer.} Do not add them. Both arguments describe the same lowering, counted from different zeros of energy. To first order in $\kappa$,
\begin{equation}
\Delta E_i=-\frac{e^2\kappa}{4\pi\varepsilon}=-2\,\mathrm{Ry}^*\kappa a^*,
\qquad
\kappa^2=\frac{e^2n^*}{\varepsilon k_BT},
\label{result}
\end{equation}
where $n^*$ is the Brooks screening density, which counts the free electrons and also the ability of donors to exchange electrons. For your data the ionisation energy falls by 0.511 meV.

\subsection*{Conventions and model}

I use SI units, with $e>0$ and $\varepsilon=\varepsilon_r\varepsilon_0$. An electron in the potential $\phi$ has the potential energy $-e\phi$. The ionisation energy $E_i$ is positive, so a negative $\Delta E_i$ means a shallower donor. Energies of interaction with the surroundings are free energies at fixed temperature and volume, that is, reversible work.

The unscreened donor is a hydrogenic centre with one isotropic effective mass $m^*$. Its scales are
\begin{equation}
A=\frac{e^2}{4\pi\varepsilon},\qquad
a^*=\frac{\hbar^2}{m^*A},\qquad
\mathrm{Ry}^*=\frac{A}{2a^*}.
\label{scales}
\end{equation}
Hence $A\kappa=2\,\mathrm{Ry}^*\kappa a^*$, which is the second equality in \eqref{result}.

The static dielectric constant is 16.2 (Ioffe Institute, compiled value for 300 K), and I assume that it also holds at 20 K. The mass ratio $m^*/m_e=$ 0.2 is an assumed parameter. With these inputs $a^*$ is 4.29 nm and $\mathrm{Ry}^*$ is 10.4 meV. The latter is the model's unscreened ionisation energy; no short-range potential specific to antimony is included.

\subsection*{Which density screens?}

Let $\phi$ be a small, slowly varying potential, with the electrochemical potential $\mu$ uniform. Nondegenerate free electrons follow $n\exp(e\phi/k_BT)$. A donor holds at most one electron, and the level of that electron moves by $-e\phi$. The ionised fraction is therefore
\begin{equation}
f(\phi)=\frac{1}{1+g\exp[(\mu-E_D+e\phi)/k_BT]},
\label{occupation}
\end{equation}
where $E_D$ is the donor level at $\phi=0$ and $g$ is the ratio of the statistical weights of the neutral and ionised states. Differentiation gives
\begin{equation}
\left.\frac{df}{d\phi}\right|_{0}=-\frac{e}{k_BT}\,f(1-f).
\end{equation}
The acceptors stay negatively charged and fixed, so they do not respond. The charge density $e(N_Df-N_A-n)$ vanishes at $\phi=0$ and changes to first order by
\begin{equation}
\delta\rho=-\frac{e^2}{k_BT}\left[n+N_Df(1-f)\right]\phi
=-\varepsilon\kappa^2\phi .
\label{response}
\end{equation}
Neutrality gives $N_Df=N_A+n$. The bracket is thus
\begin{equation}
n^*=n+(n+N_A)\left(1-\frac{n+N_A}{N_D}\right).
\label{brooks}
\end{equation}
The second term describes electrons that move between donors. It needs both ionised and neutral donors, and it vanishes if either kind is missing. As $n\to0$ it leaves $n^*\to N_A(1-N_A/N_D)$, so a compensated crystal in this model still screens when its free electrons have frozen out.

For a point charge $q$ at the origin, Poisson's equation with \eqref{response} becomes $\nabla^2\phi=\kappa^2\phi-q\,\delta(\mathbf r)/\varepsilon$. The solution that vanishes at infinity is
\begin{equation}
\phi(r)=\frac{q}{4\pi\varepsilon r}\,e^{-\kappa r}.
\label{yukawa}
\end{equation}
The induced cloud has the density $-\varepsilon\kappa^2\phi$ and the total charge $-q$. Both derivations start from this response. They differ in how they get from it to an ionisation energy.

\subsection*{First derivation: charging the initial and final states}

Compare the neutral donor with its products, an ion and a distant free electron. For each object, calculate the reversible work that its charge does against the response of the medium. No Schr\"odinger equation with a screened potential is needed.

\textbf{Step 1: the work for any charge distribution.} Let an object have the charge density $\rho(\mathbf r)$. By \eqref{yukawa}, the potential induced in the medium is the screened potential minus the unscreened one:
\begin{equation}
\phi_{\mathrm{ind}}(\mathbf r)=\int d^3r'\,\rho(\mathbf r')K(|\mathbf r-\mathbf r'|),
\qquad
K(s)=\frac{e^{-\kappa s}-1}{4\pi\varepsilon s}.
\end{equation}
Build up the charge as $\lambda\rho$, with $\lambda$ running from 0 to 1. The response is linear, so the induced potential at each stage is $\lambda\phi_{\mathrm{ind}}$. The work is
\begin{equation}
F[\rho]=\int_0^1\!\lambda\,d\lambda\int\! d^3r\,\rho\,\phi_{\mathrm{ind}}
=\frac12\iint d^3r\,d^3r'\,\rho(\mathbf r)\rho(\mathbf r')K(|\mathbf r-\mathbf r'|).
\label{work}
\end{equation}
The factor one half arises because the cloud grows together with the charge. Subtracting the unscreened potential leaves the Coulomb binding in $\mathrm{Ry}^*$ and prevents it from being counted again.

\textbf{Step 2: the ion and the free electron.} As $s\to0$, $K(s)\to-\kappa/(4\pi\varepsilon)$. A point charge $+e$ or $-e$ thus has
\begin{equation}
F_{\mathrm{ion}}=F_{\mathrm{el}}=-\frac{e^2\kappa}{8\pi\varepsilon}=-\frac{A\kappa}{2}.
\label{selfterms}
\end{equation}
The sign is the same for both because each charge attracts a cloud of opposite sign. Far apart, the two have no remaining interaction. Their joint shift is $-A\kappa$.

\textbf{Step 3: the neutral donor.} Let $\psi$ be the normalised bound state. Its mean charge density, including the ion, is
\begin{equation}
\rho_D(\mathbf r)=e\left[\delta(\mathbf r)-|\psi(\mathbf r)|^2\right].
\end{equation}
For distances small compared with $1/\kappa$, the kernel expands as
\begin{equation}
K(s)=\frac{1}{4\pi\varepsilon}\left(-\kappa+\frac{\kappa^2s}{2}-\dots\right).
\label{kernel}
\end{equation}
The leading term does not depend on distance. Inserted in \eqref{work}, it gives $-\kappa Q^2/(8\pi\varepsilon)$, where $Q$ is the total charge. The donor has $Q=0$, so its first-order shift vanishes for every normalised $\psi$ with a finite mean radius. Readjustment of $\psi$ cannot restore a first-order term.

The next term shows what remains. Write $\langle r\rangle$ for the mean radius and $\langle|\mathbf r-\mathbf r'|\rangle$ for the mean distance between two points drawn independently from $|\psi|^2$. Then
\begin{equation}
F_D=\frac{e^2\kappa^2}{16\pi\varepsilon}
\left[\langle|\mathbf r-\mathbf r'|\rangle-2\langle r\rangle\right]+\dots
\end{equation}
In the hydrogenic ground state $\langle r\rangle=3a^*/2$. For two points at radii $r_<\le r_>$, the average of their distance over directions is $r_>+r_<^2/(3r_>)$. Averaging this over both radii gives $\langle|\mathbf r-\mathbf r'|\rangle=35a^*/16$. With $e^2/(16\pi\varepsilon)=\mathrm{Ry}^*a^*/2$,
\begin{equation}
F_D=-\frac{13}{32}\,\mathrm{Ry}^*(\kappa a^*)^2+\dots
\label{neutral}
\end{equation}

\textbf{Step 4: the difference.} Ionisation replaces the neutral donor by the two separated charges:
\begin{equation}
\begin{aligned}
\Delta E_i&=F_{\mathrm{ion}}+F_{\mathrm{el}}-F_D\\
&=-2\,\mathrm{Ry}^*\kappa a^*+\frac{13}{32}\,\mathrm{Ry}^*(\kappa a^*)^2+\dots
\end{aligned}
\label{routeone}
\end{equation}
The first term is \eqref{result}. It contains neither $m^*$ nor the shape of $\psi$ when written as $-A\kappa$.

\subsection*{Second derivation: the bound level in a Yukawa potential}

Now put the zero of energy at the continuum edge far from the ion and follow the bound eigenvalue as $\kappa$ grows. By \eqref{yukawa}, the Hamiltonian of the electron is
\begin{equation}
H_\kappa=-\frac{\hbar^2}{2m^*}\nabla^2-\frac{A}{r}e^{-\kappa r}.
\label{hamiltonian}
\end{equation}
The potential vanishes at infinity, so the continuum starts at zero for every $\kappa>0$. If $E(\kappa)$ is the ground-state eigenvalue, the ionisation energy is $E_i=-E(\kappa)$, and $E(0)=-\mathrm{Ry}^*$.

\textbf{Step 1: the slope of the eigenvalue.} For a normalised bound state, the Hellmann--Feynman theorem gives
\begin{equation}
\frac{dE}{d\kappa}=\left\langle\frac{\partial H_\kappa}{\partial\kappa}\right\rangle_\kappa
=A\left\langle e^{-\kappa r}\right\rangle_\kappa .
\label{slope}
\end{equation}
The factor $1/r$ has cancelled. What is left is the average of a function that tends to one as $\kappa\to0$.

\textbf{Step 2: bounds on the slope.} For $\kappa r\ge0$ we have $1-\kappa r\le e^{-\kappa r}\le1$. Therefore
\begin{equation}
A\left(1-\kappa\langle r\rangle_\kappa\right)\le\frac{dE}{d\kappa}\le A .
\end{equation}
Integration from zero to $\kappa$ gives
\begin{equation}
E(\kappa)=-\mathrm{Ry}^*+A\kappa-R,\qquad
0\le R\le A\int_0^\kappa k\,\langle r\rangle_k\,dk .
\label{bounds}
\end{equation}
The ground state is bound and separated from its neighbours at $\kappa=0$, and I take it to change continuously for small $\kappa$. Then $\langle r\rangle_k$ stays finite and $R$ is of second order. The linear term follows without an expansion of the wave function:
\begin{equation}
\Delta E_i=-\left[E(\kappa)-E(0)\right]=-A\kappa+R .
\end{equation}
This is again \eqref{result}. Relative to a fixed continuum edge, the bound level has risen.

\textbf{Step 3: the next term.} To leading order $\langle r\rangle_k=3a^*/2$. The slope is then $A(1-3\kappa a^*/2)$, and its integral gives
\begin{equation}
\Delta E_i=-2\,\mathrm{Ry}^*\kappa a^*+\frac32\,\mathrm{Ry}^*(\kappa a^*)^2+\dots
\label{routetwo}
\end{equation}
As a check, I diagonalised \eqref{hamiltonian} in the five functions $r^je^{-r/a^*}$ with $j=0,\dots,4$. For your data the level rises by 0.5017 meV. The two terms in \eqref{routetwo} give 0.5016 meV.

\subsection*{Why the two shifts must not be added}

Place a point electron at distance $r$ from the ion and let the medium respond to both. Each charge contributes its own term $-A\kappa/2$, and their mutual energy is the Yukawa energy. The total is
\begin{equation}
U(r)=-\frac{A}{r}e^{-\kappa r}-A\kappa .
\label{pair}
\end{equation}
The constant $-A\kappa$ is present whether the electron is near or far. It moves the bound state and the threshold together, so it leaves the ionisation energy obtained from \eqref{hamiltonian} unchanged. Adding the two self-terms to the Yukawa result would count the lowering twice.

At small $\kappa r$, the first term in \eqref{pair} contains $+A\kappa$, which cancels the constant. This is the level-shift cancellation: the cloud of the ion repels the bound electron by just the amount that the two self-terms supply. Once the electron is far away, the repulsion has vanished and the self-terms remain.

The first-order shifts depend on the bookkeeping, but their difference does not:
\begin{center}
\begin{tabular}{lccc}
Bookkeeping & Bound & Threshold & $\Delta E_i$\\ \hline
Zero at screened continuum & $+A\kappa$ & $0$ & $-A\kappa$\\
Zero at unscreened separated pair & $0$ & $-A\kappa$ & $-A\kappa$\\
One-electron levels & $+A\kappa/2$ & $-A\kappa/2$ & $-A\kappa$
\end{tabular}
\end{center}
The last row answers your question about what moves. The conduction-band edge is the energy for adding a free electron, so it shifts by $F_{\mathrm{el}}=-A\kappa/2$. The donor level is the energy for adding an electron to the ion, so it shifts by $F_D-F_{\mathrm{ion}}=+A\kappa/2$ to first order. The \emph{neutral donor} is unshifted, whereas the \emph{donor level} rises, because its reference is an ion whose energy has fallen. The threshold in the second row belongs to the ion and electron together; the band edge supplies half of its descent.

\subsection*{Your numbers}

The density of ionised donors is $N_A+n$, or 7.00 × 10¹³ cm$^{-3}$. Equation \eqref{brooks} gives $n^*$ as 5.10 × 10¹³ cm$^{-3}$. The screening length $1/\kappa$ is 174 nm, and $\kappa a^*$ is 0.0246. To first order the ionisation energy drops by 0.511 meV, which takes the model donor from 10.4 meV to 9.86 meV.

If you put $n$ in place of $n^*$, you obtain a lowering of 0.392 meV. The difference comes from the electrons that redistribute among the donors.

At fixed $\varepsilon$, equation \eqref{result} gives
\begin{equation}
|\Delta E_i|\propto\sqrt{\frac{n^*}{T}} .
\end{equation}
Quadrupling $T$ at fixed $n^*$ would halve the lowering. In a sample with fixed doping, $n$ depends on temperature, so $n^*$ must be evaluated anew at each temperature.

\subsection*{What each route assumes}

\textbf{Both routes} use the following premises.
\begin{itemize}
\item The medium is in equilibrium and is described by averaged, continuous densities. Potential differences between individual donor sites are left out.
\item The free electrons are nondegenerate. With the assumed mass, the thermal wavelength $\lambda_T=h/\sqrt{2\pi m^*k_BT}$ is 37.3 nm and $n\lambda_T^3$ is 0.00155, which is below one hundredth.
\item The response is linear at all distances. The potential energy $e\phi$ around the ion reaches $k_BT$ at a radius of 40.8 nm. Inside that radius linearity is an assumption, and the cloud there supplies the fraction $1-e^{-\kappa r}$, here 0.21, of the induced potential at the ion.
\item The state is small compared with the screening length, $\kappa a^*\ll1$, so that the first-order term can stand alone.
\end{itemize}

\textbf{The first route} also treats the free electron as a classical point charge with its own equilibrium cloud. For the bound electron, the medium responds to the mean density $|\psi|^2$. The first-order result needs a neutral initial state of finite size, but not a hydrogenic one. The hydrogenic state enters at the coefficient $13/32$.

\textbf{The second route} assumes that the electron moves in the static potential \eqref{yukawa} with an unchanged effective mass. In terms of \eqref{pair}, the medium follows each position of the electron, and the electron's self-term is the same in the bound and free states. The derivation starts from a hydrogenic ground state at $\kappa=0$.

These different pictures of the bound electron explain why the second-order coefficients in \eqref{routeone} and \eqref{routetwo} are unequal. The first-order term is common to both: at that order the medium senses the total charge of the donor, which is zero however the electron's position is averaged.